# Which phases can a cubic Landau expansion stabilise, and at what order?

## Question

I have a three-component order parameter in a cubic crystal, with the free energy

$$F=\frac a2\eta^2+\frac u4(\eta^2)^2+\frac v4\sum_i\eta_i^4,\qquad \eta^2=\sum_i\eta_i^2. \tag{1}$$

Minimising it gives me order along [100] or [111]. How far must I carry the expansion to get a [110] phase, a monoclinic phase or a triclinic phase, and why? How would this work in a model of the morphotropic boundary of PbZr$_{1-x}$Ti$_x$O$_3$?

## Answer

The lowest orders are **four** for [100] and [111], **six** for [110], **eight** for the monoclinic phases and **twelve** for the triclinic phase. Each threshold is proved below by excluding the lower orders and then constructing an example.

### Premises

1. The parent crystal has point group $O_h$, and $\boldsymbol\eta$ is a uniform polar vector (representation $T_{1u}$). The 48 operations permute its components and reverse their signs independently.
2. $F$ is an invariant polynomial in $\boldsymbol\eta$ that tends to $+\infty$ as $|\boldsymbol\eta|\to\infty$. Its degree is called the order. There is no applied field and no further variable such as strain.
3. A phase is *stabilised* when it is a global minimum of $F$ and is isolated, meaning that it does not belong to a continuous set of states of equal energy.

### 1. The possible phases

A symmetry operation brings any vector into the form $\eta_1\ge\eta_2\ge\eta_3\ge0$. The operations that leave it fixed permute equal components and reverse vanishing ones. Listing the cases with $\boldsymbol\eta\ne0$ gives the table, in which the number of domains is 48 divided by the order of the remaining group.

| Phase | Components | Group | Domains |
|---|---|---|---|
| tetragonal T, [100] | $\eta_1>\eta_2=\eta_3=0$ | $C_{4v}$ | 6 |
| rhombohedral R, [111] | $\eta_1=\eta_2=\eta_3>0$ | $C_{3v}$ | 8 |
| orthorhombic O, [110] | $\eta_1=\eta_2>\eta_3=0$ | $C_{2v}$ | 12 |
| monoclinic M$_A$ | $\eta_1>\eta_2=\eta_3>0$ | $C_s$ | 24 |
| monoclinic M$_B$ | $\eta_1=\eta_2>\eta_3>0$ | $C_s$ | 24 |
| monoclinic M$_C$ | $\eta_1>\eta_2>\eta_3=0$ | $C_s$ | 24 |
| triclinic | $\eta_1>\eta_2>\eta_3>0$ | $C_1$ | 48 |

### 2. The invariants and their range

Invariance under sign changes makes $F$ a polynomial in the $\eta_i^2$, and invariance under permutations makes it symmetric in them. By the fundamental theorem on symmetric polynomials, $F$ is a polynomial in

$$I_1=\sum_i\eta_i^2,\qquad I_2=\sum_{i<j}\eta_i^2\eta_j^2,\qquad I_3=\eta_1^2\eta_2^2\eta_3^2,$$

which have degrees 2, 4 and 6. Apart from lower terms multiplied by $I_1$, the new terms are therefore $I_2$ at order four, $I_3$ at six, $I_2^2$ at eight, $I_2I_3$ at ten, and $I_2^3$ and $I_3^2$ at twelve.

To separate size from direction, define

$$\rho=I_1,\qquad n_i=\frac{\eta_i^2}{\rho},\qquad p=\frac{I_2}{\rho^2},\qquad q=\frac{I_3}{\rho^3},$$

so that $\sum_i n_i=1$. The pair $(p,q)$ is $(0,0)$ for T, $(1/4,0)$ for O and $(1/3,1/27)$ for R. From

$$p=\sum_{i<j}n_in_j,\qquad 1-3p=\frac12\sum_{i<j}(n_i-n_j)^2$$

it follows that $0\le p\le1/3$. The lower limit is reached at T alone and the upper limit at R alone.

To find the range of $q$ at fixed $0<p<1/3$, note that the $n_i$ are the three roots of

$$z^3-z^2+pz=q.$$

The left side has a local maximum at $s_-$ and a local minimum at $s_+$, where $s_\pm=(1\pm\sqrt{1-3p})/3$. Its values there are $s_\pm^2(1-2s_\pm)$. The roots are real and non-negative when

$$\max\left[0,\;s_+^2(1-2s_+)\right]\le q\le s_-^2(1-2s_-). \tag{2}$$

At the upper end the two smaller roots merge, which is M$_A$. For $p>1/4$ we have $s_+<1/2$, so at the lower end the two larger roots merge with $q>0$, which is M$_B$. For $p<1/4$ the lower end is $q=0$, which is M$_C$, and for $p=1/4$ it is O.

### 3. Fourth order: [100] and [111]

Up to a constant, (1) is the general invariant of order four, because $\sum_i\eta_i^4=I_1^2-2I_2$. It can be written as

$$F=\frac a2\rho+\frac w4\rho^2,\qquad w=u+v(1-2p).$$

For $a\ge0$ the minimum is at $\boldsymbol\eta=0$. For $a<0$, premise 2 requires $w>0$ in every direction, that is, $u+v>0$ and $u+v/3>0$. Setting $\partial F/\partial\rho=0$ gives

$$\rho=-\frac aw,\qquad F=-\frac{a^2}{4w}.$$

The direction with the smallest $w$ wins. Since $w$ is linear in $p$, this direction lies at an end of the range of $p$:

$$v<0:\quad [100],\quad F=-\frac{a^2}{4(u+v)},$$

$$v>0:\quad [111],\quad F=-\frac{a^2}{4(u+v/3)}.$$

For $v\ne0$ every other direction has a value of $w$ strictly between these two, including [110] with $w_O=u+v/2$. For $v=0$ the minima fill a sphere and are not isolated. Fourth order thus stabilises T and R and no other ordered phase.

### 4. Sixth order: [110], but no monoclinic phase

Up to order six no term contains a product or a higher power of $I_2$ and $I_3$. At fixed $\rho$, therefore, $F$ is a constant plus a linear function of $p$ and $q$. Such a function is determined by its values $F_T(\rho)$, $F_O(\rho)$ and $F_R(\rho)$ in the three special directions:

$$F=\lambda_TF_T+\lambda_OF_O+\lambda_RF_R. \tag{3}$$

The weights solve $\lambda_T+\lambda_O+\lambda_R=1$, $\lambda_O/4+\lambda_R/3=p$ and $\lambda_R/27=q$. Solving, and using $\sum_in_i=1$ to factorise, gives

$$\begin{aligned}
\lambda_R&=27q=27n_1n_2n_3,\\
\lambda_O&=4(p-9q)=4\left[n_1(n_2-n_3)^2+n_2(n_1-n_3)^2+n_3(n_1-n_2)^2\right],\\
\lambda_T&=1-4p+9q=(n_1-n_2)^2(n_1+n_2-n_3)+n_3(n_1-n_3)(n_2-n_3).
\end{aligned}$$

With $n_1\ge n_2\ge n_3\ge0$ all three are non-negative, so (3) is a weighted average. If a point is a global minimum, each special direction that has positive weight in it must have that same minimal energy.

For M$_C$ the weights $\lambda_T$ and $\lambda_O$ are positive. A minimum there forces $F_T=F_O$, and the whole arc $\eta_3=0$ at that $\rho$ is degenerate. For M$_A$, M$_B$ and triclinic points all three weights are positive, and a minimum makes the whole sphere degenerate. None of these phases is stabilised at sixth order.

To obtain O, add $cI_3$ to (1), with $a<0$, $v>0$, $u+v/3>0$ and $c>0$. Then

$$F_T-F_O=\frac{v\rho^2}{8}>0,\qquad F_R-F_O=-\frac{v\rho^2}{24}+\frac{c\rho^3}{27}.$$

The lowest value of $F_O$ is still $-a^2/(4w_O)$, since $I_3=0$ along [110]. For $\rho>9v/(8c)$ we have $F_R>F_O$. For $\rho\le9v/(8c)$ we have $F_R\ge a\rho/2\ge-9|a|v/(16c)$, which lies above $-a^2/(4w_O)$ if

$$c>\frac{9v\,w_O}{4|a|}.$$

By (3), this condition is sufficient to stabilise [110].

### 5. Eighth order: the monoclinic phases

The term $I_2^2$ removes the linearity in $p$ on which (3) rests. Add $cI_3+kI_2^2$ to (1) and write $g=u+v$:

$$F=\frac a2I_1+\frac g4I_1^2-\frac v2I_2+cI_3+kI_2^2. \tag{4}$$

Take $a<0$, $g>0$ and $k>0$. Completing the squares gives

$$F=\frac g4(I_1-\alpha)^2+k(I_2-\beta)^2+cI_3+\text{const},\qquad \alpha=-\frac ag,\quad\beta=\frac v{4k}.$$

The inequality of arithmetic and geometric means gives $I_3\le(I_2/3)^{3/2}$, so premise 2 holds for either sign of $c$.

Choose $0<\beta/\alpha^2<1/3$ with $\beta/\alpha^2\ne1/4$. For $c=0$ the minima have $\rho=\alpha$, $p=\beta/\alpha^2$ and any $q$ in the interval (2). For sufficiently small $c\ne0$, continuity keeps $\rho$ and $p$ close to these values, while the term $cI_3$ drives $q$ to one end of the interval:

- $c<0$ gives M$_A$;
- $c>0$ with $\beta/\alpha^2>1/4$ gives M$_B$;
- $c>0$ with $\beta/\alpha^2<1/4$ gives M$_C$.

At each end $I_3$ is a smooth function of $I_1$ and $I_2$. The Hessian of $F$ in these two variables tends to $\mathrm{diag}(g/2,\,2k)$ as $c\to0$, so the minimum is isolated. All three monoclinic phases can thus be stabilised at eighth order.

### 6. Twelfth order: the triclinic phase

The Jacobian of the invariants is

$$\det\frac{\partial(I_1,I_2,I_3)}{\partial(\eta_1,\eta_2,\eta_3)}=8\eta_1\eta_2\eta_3(\eta_1^2-\eta_2^2)(\eta_1^2-\eta_3^2)(\eta_2^2-\eta_3^2).$$

It is nonzero at every triclinic point. By the inverse function theorem, $I_3$ can there be raised or lowered while $I_1$ and $I_2$ stay fixed.

Below order twelve there is no term in $I_3^2$, so

$$F=A(I_1,I_2)+B(I_1,I_2)\,I_3$$

with polynomials $A$ and $B$. If $B\ne0$ at a triclinic point, changing $I_3$ in one sense lowers $F$. If $B=0$, the point lies on a curve of constant $F$. Neither case is an isolated minimum, so orders up to ten fail.

Now add $hI_3^2$ with $h>0$ to (4). With $\gamma=-c/(2h)$,

$$F=\frac g4(I_1-\alpha)^2+k(I_2-\beta)^2+h(I_3-\gamma)^2+\text{const}.$$

Choose $a$, $v$ and $c$ so that $\alpha$, $\beta$ and $\gamma$ are the invariants of any given triclinic vector. The invariants fix the $\eta_i^2$ up to permutation, so the three squares vanish together at the 48 images of that vector and nowhere else. Twelfth order therefore stabilises the triclinic phase.

### 7. A model morphotropic boundary

Take (4) as a model of a ferroelectric solid solution of the PbZr$_{1-x}$Ti$_x$O$_3$ kind, with the morphotropic boundary represented by a sign change of $v$. All parameters are assumed, and the results belong to the model.

Let the polarisation be $\mathbf P=P_0\boldsymbol\eta$ and the free energy density be $f_0F$, with $P_0$ = 0.5 C/m² and $f_0$ = 10⁸ J/m³. Hold $a$ = −1, $g$ = 1, $c$ = −0.05 and $k$ = 0.05 fixed, and set $v=\kappa(x_0-x)$ with $\kappa$ = 1 and $x_0$ = 0.5.

Since $c<0$, the minimum has the largest $q$ allowed by its $p$, so the candidates are T, M$_A$ and R.

**Tetragonal branch.** Here $I_2=I_3=0$, so $F_T=-a^2/(4g)$ at every composition.

**Rhombohedral branch.** Inserting $I_2=\rho^2/3$ and $I_3=\rho^3/27$ in (4) and differentiating gives

$$a+\left(g-\frac{2v}3\right)\rho+\frac{2c}9\rho^2+\frac{8k}9\rho^3=0.$$

For these parameters and $0\le x\le1$ the left side increases with $\rho$. It has a single root, which grows with $v$ and gives the energy $F_R$.

**Monoclinic branch.** Put $\boldsymbol\eta=(\sqrt{\rho-2t},\sqrt t,\sqrt t)$ with $0<t<\rho/3$. Then $I_2=2\rho t-3t^2$ and $I_3=t^2(\rho-2t)$, and

$$\frac{\partial F}{\partial t}=2(\rho-3t)\left(2kI_2-\frac v2+ct\right),\qquad \frac{\partial F}{\partial\rho}=\frac{a+g\rho}2+2t\left(2kI_2-\frac v2\right)+ct^2.$$

Both vanish when

$$\rho=\alpha+\frac{2ct^2}g,\qquad v=4kI_2+2ct=(8k\alpha+2c)\,t-12kt^2+\frac{16kc}{g}t^3. \tag{5}$$

Inserting these in (4) gives the energy $F_M$. The angle $\theta$ between $\mathbf P$ and [100] obeys $\sin^2\theta=2t/\rho$.

On this branch the Hessian in $(\rho,t)$ has determinant $\tfrac g2(\rho-3t)\,v'(t)$, so a minimum cannot lie where $v(t)$ falls. The function $v(t)$ is concave and starts from zero with positive slope. It thus has one rising part, which ends at $t$ = 0.244.

**Comparison.** Along each stationary branch $dF/dv=-I_2/2$. At $v=0$, R lies above T by 3.45 × 10⁵ J/m³, so T is the minimum for $v\le0$. For $v>0$ the rising monoclinic branch leaves T continuously and lies below it.

On that branch $I_2=(v-2ct)/(4k)$ increases with $t$ and reaches at most 0.307, whereas R has $I_2\ge$ 0.314 for $v\ge0$. Hence $F_R-F_M$ decreases monotonically and crosses zero no more than once. Solving $F_R=F_M$ numerically gives $t$ = 0.215 and $v$ = 0.0364, that is, $x$ = 0.464.

| Composition | Phase | Angle $\theta$ |
|---|---|---|
| $x\ge$ 0.5 | T | zero |
| 0.464 $<x<$ 0.5 | M$_A$ | rises continuously to 41.1° as $x$ falls |
| $x<$ 0.464 | R | 54.7° |

At $x$ = 0.48, equation (5) gives $P_1$ = 0.458 C/m² and $P_2=P_3$ = 0.141 C/m², so that $\theta$ = 23.5°. This state lies 6.86 × 10⁴ J/m³ below T and 9.65 × 10⁴ J/m³ below R.

With $c=k=0$ the model reduces to (1), and the polarisation jumps from [100] to [111] at $x_0$. At eighth order the model instead has a monoclinic window of width $\Delta x$ = 0.0364, entered continuously from the tetragonal side and left by a first-order jump of 13.6° to the rhombohedral phase.